# Linear thermal shift of the Landau coefficient for mean-field anharmonic oscillators: test program

```python
"""
Thermal shift of the quadratic Landau coefficient, mean-field oscillators.

Energy: sum_i V(u_i) - (J/2N)(sum_i u_i)^2,  V(u) = K u^2/2 + g u^4/4.
Landau free energy per site: f(m) = f(0) + a m^2/2 + ..., m = mean displacement.
Result under test: a = K - J + S, with S = 3 g kT/K to leading order and
    3 lam - 15 lam^2 < S/K < 3 lam,   lam = g kT/K^2   (K > 0, g > 0).
Example units: eV, angstrom (A), kelvin.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0e

kB = const.k / const.e                      # eV/K
EV_A2 = const.e / const.angstrom**2         # one eV/A^2 in J/m^2


def grid_and_weight(K, g, kT, h=0.0, points=4001):
    """Uniform grid and Boltzmann weight of one site in a field h."""
    cut = 80.0 * kT
    edge = np.sqrt(4 * cut / (K + np.sqrt(K * K + 4 * g * cut)))
    u = np.linspace(-edge, edge, points)
    exponent = -(K * u**2 / 2 + g * u**4 / 4 - h * u) / kT
    w = np.exp(exponent - exponent.max())
    return u, w / w.sum()


def moment(power, K, g, kT, h=0.0):
    u, w = grid_and_weight(K, g, kT, h)
    return float(np.sum(w * u**power))


def full_shift(K, g, kT):
    """Shift S from the inverse local susceptibility kT/<u^2>."""
    return kT / moment(2, K, g, kT) - K


# ---- exact identities, bounds and leading coefficients (K = kT = 1, g = lam)
for lam in (0.001, 0.02, 0.3, 2.0):
    u2, u4, u6 = (moment(p, 1.0, lam, 1.0) for p in (2, 4, 6))
    S = full_shift(1.0, lam, 1.0)
    assert abs(S - lam * u4 / u2) < 1e-10
    assert abs(u4 + lam * u6 - 3 * u2) < 1e-10
    assert 3 * lam - 15 * lam**2 < S < 3 * lam
small = 1e-4
S_small = full_shift(1.0, small, 1.0)
first_coefficient = S_small / small
second_coefficient = (S_small - 3 * small) / small**2
assert abs(first_coefficient - 3) < 0.002       # next term is of size 15*small
assert abs(second_coefficient + 15) < 0.05      # next term is of order small

# ---- Landau coefficient from the distribution of the mean of N free sites
def curvature_from_distribution(N, lam):
    """-(kT/N) d^2 ln P_N(m)/dm^2 at m = 0, through the characteristic function."""
    u, w = grid_and_weight(1.0, lam, 1.0, points=1201)
    q = np.linspace(0, 12 / np.sqrt(N), 1201)
    phi_N = (np.cos(np.outer(q, u)) @ w) ** N
    return N * np.trapezoid(q**2 * phi_N, q) / np.trapezoid(phi_N, q) \
        if hasattr(np, "trapezoid") else \
        N * np.trapz(q**2 * phi_N, q) / np.trapz(phi_N, q)


lam_dist = 0.2
curv_100 = curvature_from_distribution(100, lam_dist)
curv_200 = curvature_from_distribution(200, lam_dist)
curv_limit = 2 * curv_200 - curv_100            # removes the 1/N term
curv_formula = 1 + full_shift(1.0, lam_dist, 1.0)
assert abs(curv_limit - curv_formula) < 1e-3    # remaining error is O(1/N^2)

# ---- contrasts that show where the linear law comes from
assert abs(full_shift(1.0, 0.0, 1.0)) < 1e-10   # harmonic well: no shift
quartic_ratio = full_shift(0.0, 1.0, 4.0) / full_shift(0.0, 1.0, 1.0)
assert abs(quartic_ratio - 2) < 1e-8            # K = 0: square-root law


def quantum_shift(g, kT, size=100, h=1e-3):
    """Inverse static susceptibility minus one; hbar = M = K = 1."""
    big = size + 8
    x = np.diag(np.sqrt(np.arange(1, big) / 2), 1)
    x = x + x.T
    x4 = np.linalg.matrix_power(x, 4)[:size, :size]
    x = x[:size, :size]
    H = np.diag(np.arange(size) + 0.5) + g * x4 / 4 - h * x
    energy, states = np.linalg.eigh(H)
    p = np.exp(-(energy - energy[0]) / kT)
    p /= p.sum()
    mean_x = np.sum(p * np.einsum("in,ij,jn->n", states, x, states))
    return h / mean_x - 1


g_q = 1e-3
for kT_q in (0.05, 0.7, 2.0):
    variance_q = 0.5 / np.tanh(0.5 / kT_q)
    assert abs(quantum_shift(g_q, kT_q) / (3 * g_q * variance_q) - 1) < 0.02
quantum_low_ratio = quantum_shift(g_q, 0.10) / quantum_shift(g_q, 0.05)
assert abs(quantum_low_ratio - 1) < 0.01        # saturation, not linear in T

# ---- isotropic three-component oscillator: factor 5 in place of 3
r = np.linspace(0, 12, 6001)
weight3 = r**2 * np.exp(-r**2 / 2 - small * r**4 / 4)
variance3 = np.sum(weight3 * r**2) / np.sum(weight3) / 3
factor3 = (1 / variance3 - 1) / small
assert abs(factor3 - 5) < 0.01

# ---- worked example: round parameters in the barium titanate regime
K, g, J = 10.0, 60.0, 10.6                      # eV/A^2, eV/A^4, eV/A^2
charge, volume = 9.0, 64.0                      # units of e, A^3
v_SI = volume * const.angstrom**3
dipole_factor = (charge * const.e)**2 / v_SI    # C^2/m^3

slope = 3 * g * kB / K                          # eV/(A^2 K)
Tc_lead = (J - K) / slope
Tc_full = brentq(lambda T: full_shift(K, g, kB * T) - (J - K), 100, 1000)
lam_upper = (3 - np.sqrt(9 - 60 * (J - K) / K)) / 30
Tc_upper = lam_upper * K**2 / (g * kB)
assert Tc_lead < Tc_full < Tc_upper

dT = 1.0
slope_full = (full_shift(K, g, kB * (Tc_full + dT))
              - full_shift(K, g, kB * (Tc_full - dT))) / (2 * dT)
curie_lead = dipole_factor / (const.epsilon_0 * slope * EV_A2)
curie_full = dipole_factor / (const.epsilon_0 * slope_full * EV_A2)

# self-consistent response to a small applied force, above the transition
T_hot, force = 600.0, 1e-5                      # K, eV/A
m_hot = brentq(lambda m: moment(1, K, g, kB * T_hot, force + J * m) - m,
               0.0, 0.05, xtol=1e-15)
a_hot = K - J + full_shift(K, g, kB * T_hot)
assert abs(force / m_hot / a_hot - 1) < 1e-4
chi_full = dipole_factor * m_hot / force / (const.epsilon_0 * EV_A2)
chi_lead = curie_lead / (T_hot - Tc_lead)

# continuous onset: a nonzero solution only below the full Curie temperature
trial_m = np.linspace(0.002, 0.25, 125)
excess_hot = [moment(1, K, g, 1.02 * kB * Tc_full, J * m) - m for m in trial_m]
excess_cold = [moment(1, K, g, 0.98 * kB * Tc_full, J * m) - m for m in trial_m]
assert max(excess_hot) < 0
assert excess_cold[0] > 0 and excess_cold[-1] < 0

m_zero = np.sqrt((J - K) / g)                   # A, minimum at T = 0
P_zero = charge * const.e * m_zero * const.angstrom / v_SI * 100  # uC/cm^2
energy_T0 = lambda m: -(J - K) * m**2 / 2 + g * m**4 / 4
m_scan = np.linspace(0, 0.3, 30001)
assert abs(m_scan[np.argmin(energy_T0(m_scan))] - m_zero) < 2e-5

# ---- neglected effects, each taken alone, with the shift to first order in g
# (compare these Tc values with Tc_lead, not with Tc_full; the exception is
# Tc_lattice, a self-consistent Gaussian estimate, whose reference is the same
# estimate for infinite-range coupling, lattice_W = 1: J*(J - K)/(3*g*kB))
mass = 20.0                                     # atomic mass units; a light example, the
# barium titanate soft mode is nearer 40 u, with a smaller quantum reduction
hw = const.hbar * np.sqrt(K * EV_A2 / (mass * const.atomic_mass)) / const.e


def quantum_variance(T):
    return hw / (2 * K) / np.tanh(hw / (2 * kB * T))


variance_ratio = quantum_variance(Tc_lead) / (kB * Tc_lead / K)
Tc_quantum = brentq(lambda T: 3 * g * quantum_variance(T) - (J - K), 20, 1000)
Tc_three = Tc_lead * 3 / 5

# lattice average of 1/(1 - (cos x + cos y + cos z)/3)
lattice_W = quad(lambda t: i0e(t / 3)**3, 0, 50)[0] \
    + quad(lambda t: i0e(t / 3)**3, 50, np.inf, limit=400)[0]


def lattice_sum(n):
    c = np.cos(2 * np.pi * (np.arange(n) + 0.5) / n)
    total = c[:, None, None] + c[None, :, None] + c[None, None, :]
    return np.mean(1 / (1 - total / 3))


assert abs(2 * lattice_sum(64) - lattice_sum(32) - lattice_W) < 1e-3
Tc_lattice = J * (J - K) / (3 * g * lattice_W * kB)

# electrostriction: relax the volume strain, read off the P^2 coefficient
B, Q, th, thT, P = sp.symbols("B Q theta theta_T P")
elastic = B * th**2 / 2 - B * Q * P**2 * th - B * thT * th
relaxed = sp.expand(elastic.subs(th, sp.solve(sp.diff(elastic, th), th)[0]))
assert sp.simplify(2 * relaxed.coeff(P, 2) + 2 * B * Q * thT) == 0
bulk, Q_h, expansion = 150e9, 0.02, 1e-5        # Pa, m^4/C^2, 1/K; rough
slope_exp = -2 * bulk * Q_h * 3 * expansion * dipole_factor / EV_A2
Tc_expansion = (J - K) / (slope + slope_exp)

# ---- printed numbers
print(f"small-lam coefficient of lam in S/K: {first_coefficient:.4f}")
print(f"small-lam coefficient of lam^2 in S/K: {second_coefficient:.2f}")
print(f"lam=0.2, a+J over K from distribution: {curv_limit:.5f}")
print(f"lam=0.2, a+J over K from <u^2>: {curv_formula:.5f}")
print(f"K=0: shift ratio when T is multiplied by 4: {quartic_ratio:.4f}")
print(f"quantum: shift ratio, kT 0.10 to 0.05 hw: {quantum_low_ratio:.4f}")
print(f"K = {K:.1f} eV/A^2, g = {g:.1f} eV/A^4, J = {J:.1f} eV/A^2")
print(f"effective charge = {charge:.1f} e, cell volume = {volume:.1f} A^3")
print("T (K), lam, lower bound, full S, leading S (eV/A^2):")
for T in (100, 200, 400, 600, 800):
    lam = g * kB * T / K**2
    print(f"  {T:4d} {lam:.5f} {K*(3*lam-15*lam**2):.4f} "
          f"{full_shift(K, g, kB*T):.4f} {3*lam*K:.4f}")
print(f"leading slope of a: {1e3*slope:.4f} meV/(A^2 K)")
print(f"full slope of a at full Tc: {1e3*slope_full:.4f} meV/(A^2 K)")
print(f"kT at leading Tc: {1e3*kB*Tc_lead:.2f} meV")
print(f"lam at leading Tc: {g*kB*Tc_lead/K**2:.4f}")
print(f"rms displacement sqrt(kT/K) there: {np.sqrt(kB*Tc_lead/K):.4f} A")
print(f"Tc leading: {Tc_lead:.1f} K")
print(f"Tc full model: {Tc_full:.1f} K")
print(f"Tc rigorous upper bound: {Tc_upper:.1f} K")
print(f"Curie constant leading: {curie_lead:.4g} K")
print(f"Curie constant full, at Tc: {curie_full:.4g} K")
print(f"susceptibility at 600 K, leading: {chi_lead:.0f}")
print(f"susceptibility at 600 K, full: {chi_full:.0f}")
print(f"T=0 displacement: {m_zero:.3f} A")
print(f"T=0 polarization: {P_zero:.1f} uC/cm^2")
print(f"mode mass (light example): {mass:.0f} u, quantum hw: {1e3*hw:.1f} meV")
print(f"quantum/classical variance at leading Tc: {variance_ratio:.3f}")
print(f"Tc with quantum variance: {Tc_quantum:.0f} K")
print(f"three-component factor: {factor3:.3f}, Tc: {Tc_three:.0f} K")
print(f"cubic lattice average W: {lattice_W:.4f}")
print(f"Tc with nearest-neighbour correlations: {Tc_lattice:.0f} K")
print(f"bulk modulus (rough): {bulk/1e9:.0f} GPa")
print(f"volume electrostriction (rough): {Q_h:.3f} m^4/C^2")
print(f"linear expansion (rough): {expansion:.1e} 1/K")
print(f"expansion part of slope: {1e3*slope_exp:.3f} meV/(A^2 K)")
print(f"expansion part / leading slope: {slope_exp/slope:.3f}")
print(f"Tc with thermal expansion: {Tc_expansion:.0f} K")
print("tests ok")
```

Running it gives:

```
small-lam coefficient of lam in S/K: 2.9985
small-lam coefficient of lam^2 in S/K: -14.98
lam=0.2, a+J over K from distribution: 1.38110
lam=0.2, a+J over K from <u^2>: 1.38110
K=0: shift ratio when T is multiplied by 4: 2.0000
quantum: shift ratio, kT 0.10 to 0.05 hw: 1.0001
K = 10.0 eV/A^2, g = 60.0 eV/A^4, J = 10.6 eV/A^2
effective charge = 9.0 e, cell volume = 64.0 A^3
T (K), lam, lower bound, full S, leading S (eV/A^2):
   100 0.00517 0.1511 0.1513 0.1551
   200 0.01034 0.2942 0.2959 0.3102
   400 0.02068 0.5563 0.5682 0.6204
   600 0.03102 0.7863 0.8224 0.9307
   800 0.04136 0.9843 1.0618 1.2409
leading slope of a: 1.5511 meV/(A^2 K)
full slope of a at full Tc: 1.3019 meV/(A^2 K)
kT at leading Tc: 33.33 meV
lam at leading Tc: 0.0200
rms displacement sqrt(kT/K) there: 0.0577 A
Tc leading: 386.8 K
Tc full model: 424.3 K
Tc rigorous upper bound: 435.9 K
Curie constant leading: 1.476e+05 K
Curie constant full, at Tc: 1.759e+05 K
susceptibility at 600 K, leading: 693
susceptibility at 600 K, full: 1030
T=0 displacement: 0.100 A
T=0 polarization: 22.5 uC/cm^2
mode mass (light example): 20 u, quantum hw: 45.7 meV
quantum/classical variance at leading Tc: 1.152
Tc with quantum variance: 316 K
three-component factor: 4.997, Tc: 232 K
cubic lattice average W: 1.5164
Tc with nearest-neighbour correlations: 270 K
bulk modulus (rough): 150 GPa
volume electrostriction (rough): 0.020 m^4/C^2
linear expansion (rough): 1.0e-05 1/K
expansion part of slope: -0.365 meV/(A^2 K)
expansion part / leading slope: -0.235
Tc with thermal expansion: 506 K
tests ok
```
